# Nearest-neighbour hopping: from the donor pair to the random network: a program that tests the result

```python
"""
Result under test: nearest-neighbour hopping between random donors has
    rho = rho0 * exp(ALPHA/(N^(1/3) a) + eps3/kT),   ALPHA = 1.73,
built from pair resistances R = kT/(e^2 Gamma0) ~ exp(2 r/a + eps_ij/kT).
N: donor density; a: decay length of the envelope exp(-r/a); r: pair distance;
eps_ij = (|Ei-Ej| + |Ei-mu| + |Ej-mu|)/2; Gamma0: equilibrium hop rate;
t: transfer energy (half the splitting of a symmetric pair); Delta: detuning.
Network tests use lengths in units of N^(-1/3) and x = 1/(N^(1/3) a).
"""
import numpy as np
from math import gamma, pi
from scipy import constants as const
from scipy.linalg import eigh
from scipy.spatial import cKDTree

ALPHA = 1.73
rng = np.random.default_rng(12345)


# ---------- transfer energy of two hydrogenic donors (donor atomic units)
def half_splitting(R):
    """Two-orbital eigenproblem, integrals by quadrature (spheroidal)."""
    u, wu = np.polynomial.laguerre.laggauss(40)
    eta, we = np.polynomial.legendre.leggauss(60)
    xi = 1 + u[:, None] / R
    eta = eta[None, :]
    w = wu[:, None] * we[None, :] * np.exp(-R) / R
    vol = 2 * pi * (R / 2)**3 * (xi**2 - eta**2)
    ra, rb = R / 2 * (xi + eta), R / 2 * (xi - eta)
    S = np.sum(w * vol) / pi
    K = np.sum(w * vol / ra) / pi
    J = np.sum(w * vol * np.exp(-R * eta) / rb) / pi
    H = np.array([[-0.5 - J, -0.5 * S - K], [-0.5 * S - K, -0.5 - J]])
    E = eigh(H, np.array([[1, S], [S, 1]]), eigvals_only=True)
    return (E[1] - E[0]) / 2, S


def transfer_asymptotic(R):
    return 2 / 3 * R * np.exp(-R)


def transfer_closed(R):
    S = np.exp(-R) * (1 + R + R**2 / 3)
    J = 1 / R - np.exp(-2 * R) * (1 + 1 / R)
    K = np.exp(-R) * (1 + R)
    return (K - S * J) / (1 - S**2)


for R in (3.0, 6.0, 10.0):
    assert abs(half_splitting(R)[0] / transfer_closed(R) - 1) < 1e-6
t_ratio = half_splitting(12.0)[0] / transfer_asymptotic(12.0)
assert abs(t_ratio - 1) < 0.02   # next term is of order 1/R^2


# ---------- phonon-assisted rate, Bose factor left out
def rate_without_bose(D, Delta, t, r, a, dens, s, hbar):
    q = Delta / (hbar * s)
    form = (1 + (q * a / 2)**2)**-2
    angle = 1 - np.sin(q * r) / (q * r)
    return (D**2 * Delta * t**2 * form**2 * angle
            / (pi * dens * hbar**4 * s**5))


def golden_rule_sum(Delta, t, r, kT):
    """Integral over phonon modes with diagonalized pair; D=dens=s=a=1."""
    E, V = np.linalg.eigh(np.array([[0, t], [t, Delta]]))
    split, width = E[1] - E[0], 0.002
    q = np.linspace(split - 8 * width, split + 8 * width, 401)
    delta_fn = np.exp(-((q - split) / width)**2 / 2)
    delta_fn /= width * np.sqrt(2 * pi)
    u, wu = np.polynomial.laguerre.laggauss(60)
    form = np.sin(np.outer(q, u) / 2) @ (wu * u) / q
    c, wc = np.polynomial.legendre.leggauss(40)
    phase = np.exp(1j * np.outer(q, c) * r)
    M = form[:, None] * (V[0, 0] * V[0, 1] + V[1, 0] * V[1, 1] * phase)
    angular = np.abs(M)**2 @ wc
    bose = 1 / np.expm1(q / kT)
    f = 2 * pi * q**2 / (4 * pi**2) * q / 2 * angular * bose * delta_fn
    return np.sum(f) * (q[1] - q[0])


rate_sum = golden_rule_sum(0.7, 7e-4, 6.0, 0.5)
rate_formula = (rate_without_bose(1, 0.7, 7e-4, 6.0, 1, 1, 1, 1)
                / np.expm1(0.7 / 0.5))
assert abs(rate_sum / rate_formula - 1) < 1e-3


# ---------- pair resistance from the two hop currents (kT = 1)
def hop_currents(Ei, Ej, mui, muj):
    """Rates i->j and j->i for Ej > Ei; coupling taken as Ej - Ei."""
    gap = Ej - Ei
    bose = 1 / np.expm1(gap)
    empty_i = 1 / (1 + np.exp(mui - Ei))
    empty_j = 1 / (1 + np.exp(muj - Ej))
    fi = 1 / (1 + np.exp(Ei - mui))
    fj = 1 / (1 + np.exp(Ej - muj))
    return gap * bose * fi * empty_j, gap * (bose + 1) * fj * empty_i


def pair_energy(Ei, Ej, mu=0.0):
    return (abs(Ei - Ej) + abs(Ei - mu) + abs(Ej - mu)) / 2


for Ei, Ej in ((-9.0, 14.0), (8.0, 17.0), (-20.0, -9.0)):
    forward, backward = hop_currents(Ei, Ej, 0.0, 0.0)
    assert abs(forward / backward - 1) < 1e-9
    h = 1e-5
    f1, b1 = hop_currents(Ei + 2 * h, Ej - h, 3 * h, -h)
    assert abs((f1 - b1) / (4 * h) / forward - 1) < 1e-3
    assert abs(np.log(forward / (Ej - Ei)) + pair_energy(Ei, Ej)) < 0.01


# ---------- percolation threshold on random sites, periodic cube
def neighbour_pairs(n, cutoff=1.05):
    L = n**(1 / 3)
    pos = rng.random((n, 3)) * L
    tree = cKDTree(pos, boxsize=L)
    pairs = tree.query_pairs(cutoff, output_type='ndarray')
    d = pos[pairs[:, 1]] - pos[pairs[:, 0]]
    image = np.rint(d / L).astype(int)
    code = image @ np.array([1, 1000, 1000000])
    return pairs, d - L * image, code


def first_wrap(n, pairs, code, weight):
    """Add bonds by rising weight until a cluster winds round the cube."""
    order = np.argsort(weight)
    left = pairs[order, 0].tolist()
    right = pairs[order, 1].tolist()
    shifts = code[order].tolist()
    parent, offset, size = list(range(n)), [0] * n, [1] * n
    for k, (i, j, sh) in enumerate(zip(left, right, shifts)):
        ci = cj = 0
        while parent[i] != i:
            ci += offset[i]
            i = parent[i]
        while parent[j] != j:
            cj += offset[j]
            j = parent[j]
        if i == j:
            if ci - sh != cj:
                return weight[order[k]]
        elif size[i] >= size[j]:
            parent[j], offset[j] = i, ci - sh - cj
            size[i] += size[j]
        else:
            parent[i], offset[i] = j, cj + sh - ci
            size[j] += size[i]
    raise RuntimeError("no winding cluster below the cutoff")


masses = np.array([0.58, 0.31, 0.33])   # rough 4H-SiC, in-plane x2, axis
m_mean = np.prod(masses)**(1 / 3)


def valley_distance(d):
    """Distance in the metric of the slowest-decaying of three valleys."""
    best = np.full(len(d), np.inf)
    for angle in (0, pi / 3, 2 * pi / 3):
        u = d[:, 0] * np.cos(angle) + d[:, 1] * np.sin(angle)
        v = -d[:, 0] * np.sin(angle) + d[:, 1] * np.cos(angle)
        sq = masses[0] * u**2 + masses[1] * v**2 + masses[2] * d[:, 2]**2
        best = np.minimum(best, sq / m_mean)
    return np.sqrt(best)


small = []
for _ in range(48):
    pairs, d, code = neighbour_pairs(1000)
    small.append(first_wrap(1000, pairs, code, np.linalg.norm(d, axis=1)))

n_sites, n_samples, x_energy, band_width = 8000, 20, 8.0, 2.0
rc, shift_energy, rc_valley = [], [], []
for _ in range(n_samples):
    pairs, d, code = neighbour_pairs(n_sites)
    r = np.linalg.norm(d, axis=1)
    rc.append(first_wrap(n_sites, pairs, code, r))
    E = band_width * (rng.random(n_sites) - 0.5)
    eps = pair_energy(E[pairs[:, 0]], E[pairs[:, 1]])
    xi_c = first_wrap(n_sites, pairs, code, 2 * x_energy * r + eps)
    shift_energy.append(xi_c - 2 * x_energy * rc[-1])
    rc_valley.append(first_wrap(n_sites, pairs, code, valley_distance(d)))
alpha_net = 2 * np.mean(rc)
alpha_err = 2 * np.std(rc, ddof=1) / np.sqrt(n_samples)
bonds = 4 * pi / 3 * np.mean(np.array(rc)**3)
alpha_valley = 2 * np.mean(rc_valley)
# finite cube and sampling leave about one per cent
assert abs(alpha_net - ALPHA) < 0.03
E1, E2 = band_width * (rng.random((2, 400000)) - 0.5)
mean_eps = np.mean(pair_energy(E1, E2))
# sampling of few critical bonds plus second order in the energies
assert abs(np.mean(shift_energy) - mean_eps) < 0.15
assert alpha_valley < alpha_net


# ---------- full Kirchhoff network with conductances exp(-2 r x)
def kirchhoff(pos, L, x):
    """ln(conductivity), power-weighted mean and spread of r, per axis."""
    d = pos[None, :, :] - pos[:, None, :]
    d -= L * np.rint(d / L)
    r = np.sqrt(np.sum(d**2, axis=2))
    g = np.exp(-2 * r * x)
    np.fill_diagonal(g, 0)
    total = g.sum(axis=1)
    s = 1 / np.sqrt(total)
    null = np.sqrt(total / total.sum())
    A = np.eye(len(pos)) - s[:, None] * g * s + np.outer(null, null)
    source = np.einsum('ij,ijk->ik', g, d)
    phi = s[:, None] * np.linalg.solve(A, s[:, None] * source)
    out = []
    for k in range(3):
        drop = d[:, :, k] + phi[None, :, k] - phi[:, None, k]
        power = g * drop**2
        P = power.sum()
        mean = np.sum(power * r) / P
        spread = np.sqrt(np.sum(power * (r - mean)**2) / P)
        out.append((np.log(P / 2 / L**3), mean, spread))
    return np.array(out)


# ---------- worked example: rough nitrogen-like donors in 4H-SiC
kappa, N_cm, T = 10.0, 1e18, 40.0
D_eV, speed, dens = 10.0, 1.3e4, 3200.0
Delta_eV, compensation, mobility = 0.005, 0.1, 100.0
e, hbar, kB = const.e, const.hbar, const.k
bohr_nm = const.physical_constants['Bohr radius'][0] * 1e9
hartree = const.physical_constants['Hartree energy in eV'][0]
a_nm = bohr_nm * kappa / m_mean
EH = hartree * m_mean / kappa**2
binding = EH / 2
spacing = 1e7 / N_cm**(1 / 3)
x_ex = spacing / a_nm
kT = kB * T / e
r_c = ALPHA / 2 * spacing
R_c = r_c / a_nm
exponent = ALPHA * x_ex

L_k, x_strong = 10.0, 12.0
runs_ex, runs_strong = [], []
for sample in range(8):
    pos = rng.random((1000, 3)) * L_k
    runs_ex.append(kirchhoff(pos, L_k, x_ex))
    runs_strong.append(kirchhoff(pos, L_k, x_strong))
    if sample == 0:
        h = 0.01
        up, dn = kirchhoff(pos, L_k, x_ex + h), kirchhoff(pos, L_k, x_ex - h)
        slope = (up[:, 0] - dn[:, 0]) / (2 * h)
        assert np.allclose(slope, -2 * runs_ex[0][:, 1], rtol=1e-3)
ln_s, r_ex, dr_ex = np.mean(runs_ex, axis=(0, 1))
_, r_strong, dr_strong = np.mean(runs_strong, axis=(0, 1))
alpha_nn = 2 * gamma(4 / 3) / (4 * pi / 3)**(1 / 3)
# a power-law prefactor x^(-p) moves the local slope by p/x
assert abs(2 * r_strong - ALPHA) < 3 / x_strong
prefactor = np.exp(ln_s + exponent)

ratio = np.exp(ALPHA * x_ex * (2**(1 / 3) - 1))
ratio_power = ratio * 2**(-2 / 3)
t_c = EH * transfer_asymptotic(R_c)
t_full, S_c = half_splitting(R_c)
coulomb = e / (4 * pi * const.epsilon_0 * kappa * spacing * 1e-9)
rate = rate_without_bose(D_eV * e, Delta_eV * e, t_c * e, r_c * 1e-9,
                         a_nm * 1e-9, dens, speed, hbar)
G_c = e * rate * np.exp(-coulomb / kT) / kT
rho_hop = 100 / (prefactor * G_c / (spacing * 1e-9))

Nc = 3 * 2 * (m_mean * const.m_e * kB * T / (2 * pi * hbar**2))**1.5 * 1e-6
n1 = Nc / 2 * np.exp(-binding / kT)
Na = compensation * N_cm
b = Na + n1
c = n1 * (N_cm - Na)
n_band = 2 * c / (b + np.sqrt(b**2 + 4 * c))
rho_band = 1 / (e * n_band * mobility)
assert rho_band > rho_hop
T_low = coulomb * e / (kB * exponent)
field = kT / r_c * 10

print(f"transfer: quadrature/asymptote at r=12a: {t_ratio:.4f}")
print(f"phonon rate: mode sum/formula: {rate_sum / rate_formula:.6f}")
print(f"network 2 r_c N^(1/3), 1000 sites: {2 * np.mean(small):.4f}")
print(f"network 2 r_c N^(1/3), {n_sites} sites: {alpha_net:.4f}")
print(f"  standard error, {n_samples} samples: {alpha_err:.4f}")
print(f"mean bonds per site at threshold: {bonds:.3f}")
print(f"energy test: band width/kT: {band_width:.1f}, x: {x_energy:.1f}")
print(f"  shift of critical exponent: {np.mean(shift_energy):.3f}")
print(f"  mean eps_ij/kT: {mean_eps:.3f}")
print(f"constant from mean nearest distance: {alpha_nn:.3f}")
print(f"Kirchhoff local constant at x={x_ex:.2f}: {2 * r_ex:.3f}")
print(f"  spread of exponent by power: {2 * x_ex * dr_ex:.2f}")
print(f"Kirchhoff local constant at x={x_strong:.0f}: {2 * r_strong:.3f}")
print(f"  spread of exponent by power: {2 * x_strong * dr_strong:.2f}")
print("input masses (m_e):", *masses)
print(f"input permittivity: {kappa:.0f}, temperature: {T:.0f} K")
print(f"input donor density: {N_cm:.1e} cm^-3")
print(f"input deformation potential: {D_eV:.0f} eV")
print(f"input sound speed: {speed:.2e} m/s, density: {dens:.0f} kg/m^3")
print(f"input detuning: {Delta_eV:.4f} eV")
print(f"input compensation: {compensation:.1f}")
print(f"input band mobility: {mobility:.0f} cm2/Vs")
print(f"mean mass: {m_mean:.3f} m_e")
print(f"donor radius a: {a_nm:.3f} nm = {10 * a_nm:.2f} angstrom")
print(f"donor Hartree: {EH:.4f} eV, binding: {binding:.4f} eV")
print(f"N^(-1/3): {spacing:.2f} nm, N^(1/3) a: {1 / x_ex:.4f}")
print(f"r_c: {r_c:.2f} nm = {10 * r_c:.1f} angstrom, r_c/a: {R_c:.3f}")
print(f"exponent 1.73/(N^(1/3) a): {exponent:.2f}")
print(f"exponential factor: {np.exp(exponent):.3e}")
print(f"resistivity ratio on halving N, exponential: {ratio:.1f}")
print(f"  ratio of critical pair resistance, with (r/a)^2: {ratio_power:.1f}")
print(f"kT: {kT:.5f} eV")
print(f"Coulomb energy at N^(-1/3), eps3 estimate: {coulomb:.4f} eV")
print(f"transfer energy at r_c: {t_c:.6f} eV")
print(f"  two-orbital/asymptote at r_c: {t_full * EH / t_c:.3f}")
print(f"pair rate without thermal factor: {rate:.2e} 1/s")
print(f"critical pair conductance: {G_c:.2e} S")
print(f"Kirchhoff prefactor: {prefactor:.3f}")
print(f"rough hopping resistivity: {rho_hop:.2e} ohm cm")
print(f"neglected: t/detuning at r_c: {t_c / Delta_eV:.3f}")
print(f"neglected: overlap*detuning/t: {S_c * Delta_eV / t_c:.3f}")
print(f"neglected: three-valley constant: {alpha_valley:.3f}")
print(f"  change of exponent: {(alpha_valley - alpha_net) * x_ex:.2f}")
print(f"neglected: band electrons, no Coulomb shifts: {n_band:.2e} cm^-3")
print(f"  band resistivity, no Coulomb shifts: {rho_band:.2e} ohm cm")
print(f"Coulomb energy matches distance term at: {T_low:.1f} K")
print(f"field where e F r_c = kT: {field:.5f} MV/cm")
print("verified")
```

Running it gives:

```
transfer: quadrature/asymptote at r=12a: 0.9896
phonon rate: mode sum/formula: 0.999972
network 2 r_c N^(1/3), 1000 sites: 1.7337
network 2 r_c N^(1/3), 8000 sites: 1.7339
  standard error, 20 samples: 0.0040
mean bonds per site at threshold: 2.730
energy test: band width/kT: 2.0, x: 8.0
  shift of critical exponent: 0.839
  mean eps_ij/kT: 0.834
constant from mean nearest distance: 1.108
Kirchhoff local constant at x=7.37: 1.868
  spread of exponent by power: 2.04
Kirchhoff local constant at x=12: 1.812
  spread of exponent by power: 2.04
input masses (m_e): 0.58 0.31 0.33
input permittivity: 10, temperature: 40 K
input donor density: 1.0e+18 cm^-3
input deformation potential: 10 eV
input sound speed: 1.30e+04 m/s, density: 3200 kg/m^3
input detuning: 0.0050 eV
input compensation: 0.1
input band mobility: 100 cm2/Vs
mean mass: 0.390 m_e
donor radius a: 1.357 nm = 13.57 angstrom
donor Hartree: 0.1061 eV, binding: 0.0531 eV
N^(-1/3): 10.00 nm, N^(1/3) a: 0.1357
r_c: 8.65 nm = 86.5 angstrom, r_c/a: 6.376
exponent 1.73/(N^(1/3) a): 12.75
exponential factor: 3.449e+05
resistivity ratio on halving N, exponential: 27.5
  ratio of critical pair resistance, with (r/a)^2: 17.3
kT: 0.00345 eV
Coulomb energy at N^(-1/3), eps3 estimate: 0.0144 eV
transfer energy at r_c: 0.000768 eV
  two-orbital/asymptote at r_c: 0.964
pair rate without thermal factor: 4.46e+10 1/s
critical pair conductance: 3.18e-08 S
Kirchhoff prefactor: 0.170
rough hopping resistivity: 1.84e+02 ohm cm
neglected: t/detuning at r_c: 0.154
neglected: overlap*detuning/t: 0.232
neglected: three-valley constant: 1.598
  change of exponent: -1.00
neglected: band electrons, no Coulomb shifts: 8.28e+11 cm^-3
  band resistivity, no Coulomb shifts: 7.54e+04 ohm cm
Coulomb energy matches distance term at: 13.1 K
field where e F r_c = kT: 0.00398 MV/cm
verified
```
